\section*{Maximum Strain Relief from a Fixed Number of Blocked Threading Dislocations}

\section{What goes wrong without a blocking limit}

Take a 100 nm film of Si$_{0.8}$Ge$_{0.2}$ on Si(001). A balance between film stress and dislocation line tension says that it can relieve a strain of about $7.0\times10^{-3}$. This number says nothing about whether enough dislocations are present, or whether they can glide far enough. With $10^{6}$ threading dislocations per cm$^2$, no multiplication, and a 2\% chance of being stopped at each crossing with a misfit line, the relief ends near $1.4\times10^{-4}$, about fifty times less. An estimate from energy balance alone would call the film mostly relaxed when it is almost fully strained.

The limit depends on three quantities: the number $N_0$ of threads per area, the blocking probability $p$ per crossing, and the strain relieved per misfit line. The notes below start from one thread in a fixed array and then let the array grow.

\section{One thread in a fixed array}

A threading dislocation runs through the film from the interface to the surface. When it glides a distance $s$, it leaves a misfit dislocation line of length $s$ at the interface. Let it glide along $x$ through straight misfit lines parallel to $y$, placed at random with $\rho_y$ lines per unit length along $x$. Each time it reaches a line it is stopped for good with probability $p$, independently of earlier crossings.

In a short step $ds$ the thread meets a line with probability $\rho_y\,ds$, and is stopped with probability $p\rho_y\,ds$. The probability $S(s)$ that it is still moving therefore obeys
\begin{equation}
\frac{dS}{ds}=-p\rho_y S,\qquad S(s)=e^{-p\rho_y s},
\end{equation}
and its mean glide length is
\begin{equation}
\int_0^\infty S\,ds=\frac{1}{p\rho_y}.
\label{eq:static}
\end{equation}
Limits: for $p\to0$ the length diverges, since nothing stops the thread. For $p=1$ it is $1/\rho_y$, the mean distance to the first line.

It is tempting to apply this directly to two equal arrays. Let $N_0$ count all threads per area, half gliding along $x$ and half along $y$; a half loop has two threading arms and counts as two. Line length per area equals the number of lines per length, so $N_0/2$ threads with mean path $1/(p\rho)$ would give
\begin{equation}
\rho=\frac{N_0}{2}\,\frac{1}{p\rho}
\quad\Rightarrow\quad
\rho=\sqrt{\frac{N_0}{2p}} .
\label{eq:wrong}
\end{equation}
This uses the final density for the whole path. In a film that starts without misfit lines, the early part of each path crosses a sparser array, so the estimate is too low. The growth of the array has to be followed.

\section{Two equal arrays that grow together}

Let $n$ be the number of moving threads per area in each array, with $n=N_0/2$ at the start, and let $\rho$ be the line density of each array, with $\rho=0$ at the start. While every moving thread advances by $ds$, the new line length per area is
\begin{equation}
d\rho=n\,ds .
\end{equation}
Each thread meets $\rho\,ds$ lines of the other array on average, so
\begin{equation}
dn=-p\,n\rho\,ds .
\end{equation}
This is a mean-field step: the density seen by a moving thread is taken to be the average density. Dividing the second equation by the first removes both $n$ and $ds$ on the right:
\begin{equation}
\frac{dn}{d\rho}=-p\rho
\quad\Rightarrow\quad
n=\frac{N_0}{2}-\frac{p\rho^2}{2}.
\label{eq:n}
\end{equation}
Glide ends when $n=0$, which gives
\begin{equation}
\rho_{\max}=\sqrt{\frac{N_0}{p}} .
\label{eq:rhomax}
\end{equation}
This exceeds (\ref{eq:wrong}) by a factor of $\sqrt2$. The mean glide length is the final line length per area divided by the number of threads that made it:
\begin{equation}
\bar L=\frac{\rho_{\max}}{N_0/2}=\frac{2}{\sqrt{N_0p}} .
\label{eq:L}
\end{equation}
In the finished array a fresh thread would travel only $1/(p\rho_{\max})=1/\sqrt{N_0p}$, half as far.

\section{From line density to strain}

Consider a length $\ell$ in the film, perpendicular to one array. It crosses $\rho\ell$ misfit lines. Each shifts the film relative to the substrate by $b_{\rm eff}$, the in-plane edge component of the Burgers vector normal to the line. If all these components have the sign that relieves the misfit, the total shift is $\rho\ell\,b_{\rm eff}$ and the relieved strain is
\begin{equation}
\delta=\frac{\rho\ell\,b_{\rm eff}}{\ell}=b_{\rm eff}\,\rho .
\end{equation}
Lines along $x$ relieve strain along $y$, and the reverse. With (\ref{eq:rhomax}), the relief along each axis is
\begin{equation}
\boxed{\;\delta_{\max}=b_{\rm eff}\sqrt{\frac{N_0}{p}}\;}
\label{eq:main}
\end{equation}
Strains are quoted as magnitudes, since the SiGe film is compressed.

For a $60^\circ$ dislocation on (001), take Burgers vector $\frac a2[101]$ and line direction $[110]/\sqrt2$. The in-plane normal to the line is $[\bar110]/\sqrt2$, so
\begin{equation}
b=\frac{a}{\sqrt2},\qquad
b_{\rm eff}=\left|\frac a2\,\frac{(1)(-1)+(0)(1)+(1)(0)}{\sqrt2}\right|
=\frac{a}{2\sqrt2}=\frac b2 .
\end{equation}

\section{Unequal arrays and the meaning of ``maximum''}

Now let the arrays have different numbers of moving threads $n_x,n_y$ and different speeds $v_x,v_y$. Threads moving along $x$ make the lines counted by $\rho_x$. The balances become
\begin{align}
\dot\rho_x&=v_xn_x, & \dot n_x&=-p\,v_xn_x\,\rho_y=-p\rho_y\dot\rho_x,\\
\dot\rho_y&=v_yn_y, & \dot n_y&=-p\,v_yn_y\,\rho_x=-p\rho_x\dot\rho_y .
\end{align}
Adding the two equations for the threads gives a total derivative:
\begin{equation}
\frac{d}{dt}(n_x+n_y)=-p\left(\rho_y\dot\rho_x+\rho_x\dot\rho_y\right)
=-p\frac{d}{dt}(\rho_x\rho_y).
\end{equation}
At the start $n_x+n_y=N_0$ and $\rho_x\rho_y=0$, hence
\begin{equation}
n_x+n_y+p\,\rho_x\rho_y=N_0 .
\label{eq:inv}
\end{equation}
The speeds have dropped out. The reason is geometrical: two perpendicular lines cross at one point, and only the thread that arrives later can be stopped there. Each of the $\rho_x\rho_y$ crossings per area is one trial with probability $p$, so $p\rho_x\rho_y$ threads per area have been stopped.

Since $n_x$ and $n_y$ cannot be negative, (\ref{eq:inv}) gives $\rho_x\rho_y\le N_0/p$ at every time. The smaller of two positive numbers does not exceed their geometric mean, so
\begin{equation}
\min(\delta_x,\delta_y)\le\sqrt{\delta_x\delta_y}\le b_{\rm eff}\sqrt{\frac{N_0}{p}} .
\end{equation}
For arrays spread evenly over the film, and within the mean-field balances, this is the sense in which (\ref{eq:main}) is a maximum: it bounds the relief of the less relieved axis, and equal arrays reach it on both axes. One axis alone can do better at the other's expense. Integrating the rate equations with threads divided 60:40, speeds 2:1, $p=0.3$ and $N_0=1$ gives $\rho_x=3.687$ and $\rho_y=0.904$. Their product times $p$ is $1.000$, while the equal-array value is $\sqrt{1/0.3}=1.826$, which lies between them.

Limit of a single array: with $n_y=0$ from the start, $\rho_y$ stays zero and no $x$ thread is ever blocked. The density $\rho_x$ then grows until the threads reach the edge of the film or the driving force is spent. The biaxial limit needs both arrays.

\section{Is the mean-field step good enough?}

The balances assume that a moving thread sees the average line density. This was tested by following single threads in a periodic square, with 3000 threads per run, three runs per case, random starting points and equal speeds. The simulation knows only the rule for one crossing. Divided by the prediction (\ref{eq:rhomax}), the terminal density was $1.006$ for $p=0.02$ and $1.000$ for $p=0.10$. For threads divided 40:60 at $p=0.10$, the geometric mean density was $1.003$ of the prediction. The number of crossings per area at $p=0.02$ was $1.002$ times $\rho_x\rho_y$, as the counting argument requires.

Small $p$ favours the mean-field step, because each thread samples many lines before it stops. At $p=1$ each thread stops at the first line it meets, yet the simulated density was still only 2\% above the prediction. This excess is not scatter: over 24 runs of 2000 threads it is $2.0\pm0.3$\%, so at $p=1$ correlations between neighbouring lines carry the density slightly past the mean-field maximum. If the threads start as paired arms of half loops, the excess is about 4\% at $p=1$ and is not detectable at $p=0.05$.

\section{How fast the limit is approached}

For equal arrays with constant speed $v$, insert (\ref{eq:n}) into $\dot\rho=vn$:
\begin{equation}
\dot\rho=\frac{v}{2}\left(N_0-p\rho^2\right)
=\frac{vN_0}{2}\left(1-\frac{\rho^2}{\rho_{\max}^2}\right).
\end{equation}
With $r=\rho/\rho_{\max}$ this becomes $\dot r=(1-r^2)/\tau$, where
\begin{equation}
\frac1\tau=\frac{vN_0}{2\rho_{\max}}=\frac{v\sqrt{N_0p}}{2},
\qquad \tau=\frac{\bar L}{v}.
\end{equation}
Since $\int dr/(1-r^2)=\operatorname{artanh}r$ and $r(0)=0$,
\begin{equation}
\delta(t)=b_{\rm eff}\sqrt{\frac{N_0}{p}}\,\tanh\frac t\tau .
\label{eq:tanh}
\end{equation}
Early limit: for $t\ll\tau$, $\tanh(t/\tau)\approx t/\tau$ and $\rho\approx\rho_{\max}t/\tau=vN_0t/2$. This is free glide of $N_0/2$ threads, and $p$ has dropped out. Late limit: the missing part falls as $2e^{-2t/\tau}$. At $t=\tau$ the simulation with $p=0.02$ reached $0.760$ of the predicted terminal density, against $\tanh1=0.762$.

\section{Numbers for a SiGe film}

The inputs are rough typical values: $a=0.543$ nm for Si and $0.566$ nm for Ge, $N_0=10^{6}$ cm$^{-2}=10^{10}$ m$^{-2}$, $p=0.02$, and a biaxial modulus of 180 GPa. The Burgers vector is $b=0.543/\sqrt2=0.384$ nm, so $b_{\rm eff}=0.192$ nm. Then
\begin{align}
\rho_{\max}&=\sqrt{\frac{10^{10}}{0.02}}\ \mathrm{m^{-1}}=7.07\times10^{5}\ \mathrm{m^{-1}},\\
\delta_{\max}&=(0.192\times10^{-9})(7.07\times10^{5})=1.36\times10^{-4}.
\end{align}
The lines are $1.41\ \mu$m apart. The relieved strain is $0.014\%$, and the relieved stress is $180\ \mathrm{GPa}\times1.36\times10^{-4}=24$ MPa. The fixed-array estimate (\ref{eq:wrong}) would give $0.96\times10^{-4}$.

The mean glide length is $2/\sqrt{10^{10}\times0.02}$ m $=141\ \mu$m. With a glide speed of $1\ \mu$m/s at 823 K, $\tau=141$ s, and 95\% of the limit is reached after $141\operatorname{artanh}(0.95)=259$ s. In this model a longer anneal can add only the remaining 5\% of the limit.

With linear interpolation of the lattice constant, the misfit is
\begin{equation}
f=0.20\times\frac{0.566-0.543}{0.543}=8.47\times10^{-3},
\end{equation}
so blocking ends the relief at 1.6\% of the misfit. The real lattice constant of SiGe lies slightly below the linear rule. This lowers the misfit to about $7.5\times10^{-3}$, and the relief allowed by energy balance from $7.0\times10^{-3}$ to about $6.1\times10^{-3}$. The linear value is kept in these notes; the shift does not change which limit applies.

\section{When the driving force matters}

A thread glides only while the film does more work than the new line costs. For an isotropic film with shear modulus $\mu$, Poisson ratio $\nu$, thickness $h$ and elastic strain $\varepsilon$, the biaxial stress is $2\mu\varepsilon(1+\nu)/(1-\nu)$. Advancing the thread by unit length releases this stress times $b_{\rm eff}h$. The new line costs its elastic energy per length, taken in the usual logarithmic form with a core term of one. With $\beta$ the angle between line and Burgers vector, the balance is
\begin{equation}
\frac{2\mu(1+\nu)}{1-\nu}\,\varepsilon_{\rm eq}b_{\rm eff}h
=\frac{\mu b^2(1-\nu\cos^2\beta)}{4\pi(1-\nu)}\left(\ln\frac hb+1\right).
\end{equation}
Cancelling $\mu/(1-\nu)$ and solving,
\begin{equation}
\varepsilon_{\rm eq}=\frac{b^2(1-\nu\cos^2\beta)}{8\pi(1+\nu)b_{\rm eff}h}
\left(\ln\frac hb+1\right).
\end{equation}
For $h=100$ nm, $\nu=0.28$ and $\beta=60^\circ$ this is $1.46\times10^{-3}$. The relief allowed by energy is $\delta_{\rm eq}=f-\varepsilon_{\rm eq}=7.0\times10^{-3}$. A core term between zero and two, or an outer cutoff at the 27 nm line spacing that this relief implies, instead of $h$, shifts this value by up to about $0.3\times10^{-3}$. Other idealisations are of the same size or larger. Cubic elastic constants, used in both the line-energy factor and the biaxial modulus, raise $\varepsilon_{\rm eq}$ to about $1.8\times10^{-3}$ and so lower $\delta_{\rm eq}$ to about $6.7\times10^{-3}$. Evenly spaced lines screen one another and raise $\delta_{\rm eq}$ by $0.3\times10^{-3}$ to $0.7\times10^{-3}$, depending on how their tilt and screw components alternate. Only the first digit of $\delta_{\rm eq}$ should be trusted. Blocking sets the limit here because $\delta_{\max}\ll\delta_{\rm eq}$. If (\ref{eq:main}) gave more than $\delta_{\rm eq}$, it would not be reached: the driving force vanishes at $\delta_{\rm eq}$, and blocking may end the glide even earlier if $p$ rises on the way.

As strain is relieved, threads are pushed less hard and $p$ should rise. To size this, let $p$ grow as the inverse of the remaining excess strain, $p(\rho)=p/(1-\delta/\delta_{\rm eq})$. Equation (\ref{eq:n}) then becomes an integral. With $s=\rho/\rho_{\max}$, $\kappa=\delta_{\max}/\delta_{\rm eq}=0.019$, and $r$ the new terminal value,
\begin{equation}
1=\int_0^r\frac{2s\,ds}{1-\kappa s}\approx r^2+\frac{2\kappa}{3}r^3
\quad\Rightarrow\quad r\approx1-\frac{\kappa}{3}.
\end{equation}
The relief falls by 0.6\%, so constant $p$ is adequate for this example.

How many threads would bring the film to $\delta_{\rm eq}$ without multiplication? Inverting (\ref{eq:main}) at fixed $p=0.02$,
\begin{equation}
N_0=p\left(\frac{\delta_{\rm eq}}{b_{\rm eff}}\right)^2=2.7\times10^{9}\ \mathrm{cm^{-2}}.
\end{equation}
This is a scale, not a prediction. Near equilibrium $p$ would not stay fixed, and threads would meet one another. Suppose opposite threads annihilate within one film thickness of a glide path, and one thread in eight has the opposite Burgers vector. With those threads taken at rest, the number met per thread is
\begin{equation}
\frac{N_0}{8}\,2h\bar L=\frac h2\sqrt{\frac{N_0}{p}} .
\end{equation}
It is $0.035$ in the example, a correction of a few percent at most, but $1.8$ at $2.7\times10^{9}$ cm$^{-2}$, where the assumption of no annihilation has failed.

\section{Beside a real film}

A bare silicon wafer carries far fewer than $10^{6}$ threads per cm$^2$. The value used here stands for threads supplied at the start, for instance by half loops or by a defective buffer layer. The blocking probability is the least certain input, since it depends on thickness and strain. The example film is far thicker than the roughly 12 nm at which $\varepsilon_{\rm eq}$ equals the misfit, and the long-range stress of a single misfit line is then too weak to stop a thread. Here $p=0.02$ is an assumed value for stops by short-range reactions between dislocations; if these are rarer, the limit is higher. Because $\delta_{\max}\propto p^{-1/2}$ at fixed $N_0$, an error of a factor of four in $p$ changes the relief by a factor of two. The assumption most likely to break in a real film at this misfit is that no threads are added. Nucleation and multiplication can raise the relief from $1.4\times10^{-4}$ towards $7.0\times10^{-3}$, a factor of up to about fifty. A measured relief well above (\ref{eq:main}) on both axes, with $N_0$ and $p$ known, would therefore suggest new threads, but would not prove them. Blocked threads may have been released later, or the two arrays may have started in separate patches several times wider than the mean glide length, where threads travel far before meeting a crossing line. On one axis alone it could also come from unequal arrays.

Size and temperature matter too. On a square of side $W$, roughly a fraction $\bar L/W$ of the threads reaches an edge before being stopped. For $W=200$ mm this is 0.07\%. On a mesa no wider than $\bar L=141\ \mu$m, edges rather than blocking would end most paths. Temperature enters the model through the glide speed. With an activation energy of 2.2 eV, and $p$ held fixed, cooling from 823 K to 723 K slows glide by a factor of 73 and stretches the time to 95\% of the limit to 5.3 h. The limit itself is unchanged. The full set of values is in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
SIMULATION, each value divided by the mean-field prediction
terminal density, p = 0.02, equal arrays: 1.006
terminal density, p = 0.10, equal arrays: 1.000
terminal density, p = 1, equal arrays: 1.022
geometric mean density, p = 0.10, threads 40:60: 1.003
crossings per area / (rho_x rho_y), p = 0.02: 1.002
density at t = tau / terminal prediction, p = 0.02: 0.760
tanh(1): 0.762
RATE EQUATIONS, threads 60:40, speeds 2:1, p = 0.3, N0 = 1
terminal rho_x, rho_y: 3.6874, 0.9040
p rho_x rho_y / N0: 1.000000
EXAMPLE INPUTS (rough typical values)
lattice constants Si, Ge: 0.543, 0.566 nm
Ge fraction: 0.20
initial threads N0: 1.0e+06 cm^-2
blocking probability p: 0.02
film thickness: 100 nm
wafer width: 200 mm
Poisson ratio: 0.28
biaxial modulus: 180 GPa
glide speed: 1.0 um/s at 823 K
activation energy of glide: 2.2 eV
EXAMPLE RESULTS
Burgers vector b: 0.384 nm
effective component b_eff: 0.192 nm
terminal line density: 0.707 per um
terminal line spacing: 1.41 um
maximum strain relief per axis: 1.357e-04
the same in percent: 0.0136 %
relieved biaxial stress: 24.4 MPa
relief if final density is used throughout: 9.599e-05
mean glide length: 141 um
time scale tau: 141 s
time to 95 % of the limit: 259 s
misfit strain: 8.471e-03
relief / misfit: 1.60 %
equilibrium residual strain: 1.457e-03
equilibrium relief: 7.015e-03
N0 needed for equilibrium relief: 2.67e+09 cm^-2
NEGLECTED EFFECTS
excess strain used up at the limit: 1.94 %
relief change if p ~ 1/(excess strain): -0.64 %
threads reaching the wafer edge: 0.071 %
opposite threads met per thread: 0.035
the same at the N0 for equilibrium: 1.83
slower glide at 723 K, factor: 73
time to 95 % at 723 K: 5.3 h
\end{verbatim}
